\section*{Axial and Basal Defect Pairs in Wurtzite: Populations in Thermal Equilibrium}

\section*{The problem}

In a wurtzite crystal such as GaN, a defect on a cation site has captured a partner on one of the nearest anion sites. An example is a gallium vacancy with an oxygen atom replacing a neighbouring nitrogen atom. The pair can point along the $c$ axis (axial) or along one of the tilted bonds, which are called basal here although they do not lie exactly in the basal plane. Each basal orientation has an energy $\Delta=0.10$ eV above that of the axial one.

Unless a part says otherwise, assume that the pairs are independent and keep one charge state, that they reorient fast enough to reach equilibrium, and that $\Delta$ does not depend on temperature. Assume also that all orientations have the same vibrational free energy and one energy minimum each. Take Boltzmann's constant as $k=8.617\times10^{-5}$ eV/K; energies in eV are then divided by $kT$ in eV.

\section*{Part (a): the orientations}

\textbf{Question.} Use the rough GaN values $a=0.319$ nm, $c=0.519$ nm and $u=0.377$, where $uc$ is the length of the axial bond. Find the nearest anion sites of a cation site and explain which orientations must have equal energy.

\textbf{Answer.} Put the cation site at the origin. One anion lies on the $c$ axis at height $uc$. Three others lie at horizontal distance $a/\sqrt3$ and height $(u-\tfrac12)c$, in directions $120^\circ$ apart. The bond lengths are
\begin{align}
d_{\rm ax}&=uc=0.377\times0.519\ \text{nm}=0.1957\ \text{nm},\\
d_{\rm bas}&=\sqrt{\frac{a^2}{3}+\left(\tfrac12-u\right)^2c^2}=0.1949\ \text{nm}.
\end{align}
The next anion is on the axis on the other side, at $(1-u)c=0.3233$ nm, so the nearest shell is clearly separated and holds $1+3$ sites.

A rotation by $120^\circ$ about the $c$ axis through the cation site maps the crystal onto itself and carries each basal bond into another. The three basal pairs therefore have the same energy. Every symmetry operation of the wurtzite crystal leaves the direction of the $c$ axis unchanged, so none carries the axial bond into a basal one. Symmetry therefore permits the difference $\Delta$, although the two bond lengths are nearly equal.

\section*{Part (b): the equilibrium share}

\textbf{Question.} Of $N$ pairs, $M$ are basal. Count the arrangements, minimize the free energy, and find the basal share $f=M/N$ for large $N$.

\textbf{Answer.} Choose which $M$ of the $N$ pairs are basal, then give each of these one of three directions:
\begin{equation}
W(M)=\frac{N!}{M!\,(N-M)!}\,3^M .
\end{equation}
The positions of the cation defects are held fixed. Every cation site offers the same $1+3$ choice, so the positions do not affect the dependence on $M$. Measured from the state with all pairs axial, the energy is $M\Delta$ and the free energy is
\begin{equation}
F(M)=M\Delta-kT\ln W(M).
\end{equation}
For large numbers, Stirling's formula $\ln n!\simeq n\ln n-n$ gives
\begin{equation}
\ln W\simeq N\ln N-M\ln M-(N-M)\ln(N-M)+M\ln3 ,
\end{equation}
because the linear terms $-N+M+(N-M)$ add to zero. Differentiating,
\begin{align}
\frac{d\ln W}{dM}&=-\ln M-1+\ln(N-M)+1+\ln3
=\ln\frac{3(N-M)}{M},\\
\frac{dF}{dM}&=\Delta-kT\ln\frac{3(N-M)}{M}.
\end{align}
The second derivative,
\begin{equation}
\frac{d^2F}{dM^2}=kT\left(\frac1M+\frac1{N-M}\right),
\end{equation}
is positive, so the stationary point is the minimum. Setting $dF/dM=0$ and taking the exponential gives
\begin{equation}
\frac{M}{N-M}=3e^{-\Delta/kT}\equiv r .
\end{equation}
Since $M=r(N-M)$, we have $M(1+r)=rN$, and hence
\begin{equation}
\boxed{f=\frac{r}{1+r}=\frac{3e^{-\Delta/kT}}{1+3e^{-\Delta/kT}}}.
\label{share}
\end{equation}

The mean share can also be found without Stirling's formula. By the binomial theorem,
\begin{equation}
Z=\sum_{M=0}^{N}W(M)e^{-M\Delta/kT}=(1+r)^N .
\end{equation}
Each basal pair contributes one factor $r$, so the mean number of basal pairs is
\begin{equation}
\langle M\rangle=r\,\frac{d\ln Z}{dr}=\frac{Nr}{1+r},
\end{equation}
which is the same share for any $N$.

\section*{Part (c): the value at 1000 K}

\textbf{Question.} Show that basal pairs make up about 48 percent of all pairs at 1000 K. What is the share of one basal orientation?

\textbf{Answer.} At this temperature $kT=0.08617$ eV, so
\begin{align}
\frac{\Delta}{kT}&=\frac{0.10}{0.08617}=1.1605,\\
r&=3e^{-1.1605}=3\times0.3133=0.940,\\
f&=\frac{0.940}{1.940}=0.4845 .
\end{align}
The basal share is 48 percent and the axial share 52 percent. Each basal orientation holds one third of the basal share, about 16 percent. It is thus much less populated than the axial orientation; the three together nearly match it.

A direct evaluation of $F(M)$ with exact factorials for $N=100\,000$ has its minimum at a basal share of 48.45 percent, in agreement with Eq.~(\ref{share}).

If the factor 3 were left out, the result would be 23.9 percent. That would describe a single basal orientation competing with the axial one, which is a different problem.

\section*{Part (d): energy against number of choices}

\textbf{Question.} At what temperature are the two shares equal? Discuss the limits of low and high temperature.

\textbf{Answer.} Equal shares require $r=1$, that is $\Delta=kT\ln3$, so
\begin{equation}
T_{1/2}=\frac{\Delta}{k\ln3}=1056\ \text{K}.
\end{equation}
At 1000 K, $kT\ln3=0.0947$ eV. The three choices of direction therefore almost offset the energy cost of 0.10 eV, which is why the share is just below one half.

For $kT\ll\Delta$, $f\simeq3e^{-\Delta/kT}$ and the pairs become axial. For $kT\gg\Delta$, all four orientations are equally likely and $f\to3/4$. The second limit is formal, since the crystal and the pairs must survive the heating.

\section*{Part (e): how reliable is the number?}

\textbf{Question.} Find the effect on $f$ of an error in $\Delta$. Then estimate the effect of unequal vibrations and of additional distorted minima.

\textbf{Answer.} From $r=3e^{-\Delta/kT}$ we have $dr/d\Delta=-r/kT$, and from $f=r/(1+r)$ we have $df/dr=1/(1+r)^2$. Therefore
\begin{equation}
\frac{df}{d\Delta}=-\frac{1}{kT}\,\frac{r}{(1+r)^2}
=-\frac{f(1-f)}{kT}=-2.9\ \text{eV}^{-1}.
\end{equation}
An error of 0.05 eV moves the share by about 14 percentage points: the full formula gives 62.7 percent for $\Delta=0.05$ eV and 34.5 percent for 0.15 eV. Even the rounding of $\Delta$ to 0.10 eV, which allows values from 0.095 to 0.105 eV, leaves a range from 49.9 to 47.0 percent. Further digits of $f$ have no physical weight.

If the vibrations differ, $r$ is multiplied by the ratio of the vibrational partition functions. Let three modes have the quantum $\hbar\omega_{\rm ax}=60$ meV in the axial pair and a quantum 5 percent smaller in the basal pair. For one harmonic mode,
\begin{equation}
z=\sum_{n=0}^{\infty}e^{-(n+1/2)\hbar\omega/kT}
=\frac{1}{2\sinh(\hbar\omega/2kT)},
\end{equation}
so the factor is
\begin{equation}
g=\left[\frac{\sinh(\hbar\omega_{\rm ax}/2kT)}
{\sinh(\hbar\omega_{\rm bas}/2kT)}\right]^3=1.173 .
\end{equation}
Here $\Delta$ means the difference without zero-point energy, which is already contained in $z$. The new ratio is $1.173\times0.940=1.103$, and the share rises to 52.4 percent. This modest softening is enough to make basal pairs the majority.

A larger change occurs if an orientation relaxes into several equivalent minima, all of which are visited. Simply counting minima is justified if the barriers between them are many times $kT$ and each minimum has the same vibrational weight as the single one it replaces; for shallower distortions the full partition function is needed. Under these conditions, and with $\Delta$ still measured between the minima, two minima for each basal orientation turn the factor 3 into 6, and the share is 65.3 percent. With three minima for the axial orientation instead, the degeneracies are $3:3$ and the share is 23.9 percent. A calculation of $\Delta$ should therefore also establish how many distinct relaxed structures belong to each orientation.

\section*{Part (f): free vacancies and larger complexes}

\textbf{Question.} Most vacancies may have no partner, and some may have several. Does this alter the share among true pairs?

\textbf{Answer.} Let $\theta$ be the fraction of distant anion sites occupied by oxygen, and $\lambda=\theta/(1-\theta)$. Let $E_b$ be the binding energy of the axial pair. Relative to a vacancy without a partner, the weights of the one-partner states are
\begin{equation}
w_{\rm ax}=\lambda e^{E_b/kT},\qquad
w_{\rm bas}=\lambda e^{(E_b-\Delta)/kT}\quad\text{for each basal site.}
\end{equation}
Among vacancies with one partner, the basal share is
\begin{equation}
\frac{3w_{\rm bas}}{w_{\rm ax}+3w_{\rm bas}}
=\frac{3e^{-\Delta/kT}}{1+3e^{-\Delta/kT}},
\end{equation}
because $\lambda e^{E_b/kT}$ cancels. At a given temperature, the oxygen concentration and the binding energy affect how many pairs there are, but not how they are oriented.

At 1000 K, for the round values $E_b=0.80$ eV and $10^{17}$ cm$^{-3}$ of free oxygen, with $4.37\times10^{22}$ anion sites per cm$^3$ and no interaction between partners, 95.4 percent of the vacancies have no partner, 4.55 percent have one and 0.07 percent have more. With 100 times the oxygen, at the same temperature and binding energy, 70 percent have more than one partner. The share among the remaining pairs is still 48 percent, but pairs are then no longer the typical complex. These populations depend on $\lambda e^{E_b/kT}$, so raising $E_b$ by $kT\ln100\simeq0.40$ eV has about the same effect as 100 times the oxygen: for $E_b=1.2$ eV and $10^{17}$ cm$^{-3}$, 71 percent of the vacancies have more than one partner. The populations therefore illustrate the model and do not predict those of real GaN, where $E_b$ must be computed and partners interact.

\section*{Part (g): what remains after cooling?}

\textbf{Question.} A basal pair turns axial at the rate $k_\downarrow=\nu e^{-E_m/kT}$, with $\nu=10^{13}$ s$^{-1}$ and $E_m=2.0$ eV. The crystal is cooled from 1000 K to 300 K at $q=1$ K/s, with the number of pairs held fixed. Estimate the final basal share.

\textbf{Answer.} Detailed balance fixes the rate from the axial orientation to each basal one as $k_\uparrow=k_\downarrow e^{-\Delta/kT}$. Jumps among basal orientations do not change $f$. Thus
\begin{align}
\frac{df}{dt}&=3k_\uparrow(1-f)-k_\downarrow f
=3k_\uparrow-(k_\downarrow+3k_\uparrow)f\notag\\
&=-K\,[f-f_{\rm eq}(T)],\qquad K=k_\downarrow+3k_\uparrow,
\end{align}
where $f_{\rm eq}=3k_\uparrow/K$ is Eq.~(\ref{share}). At 1000 K the relaxation time is $1/K=0.62$ ms, so equilibrium is reached there.

Since $d\ln k_\downarrow/dT=E_m/kT^2$, the rate falls by roughly a factor $e$ over a temperature interval $kT^2/E_m$, which the crystal crosses in the time $kT^2/(qE_m)$. Reorientation stops when this time is comparable with $1/K$:
\begin{equation}
K(T_f)\,\frac{kT_f^2}{qE_m}=1
\quad\Longrightarrow\quad T_f\simeq695\ \text{K}.
\end{equation}
The equilibrium share at $T_f$ is 36.1 percent. Numerical integration of the rate equation gives 35.5 percent at 300 K, close to this estimate. Full equilibrium at 300 K would give 5.9 percent. The cooled crystal therefore shows neither its share at 1000 K nor that of its final temperature.

\textbf{Comparison with real GaN.} A temperature of 1000 K is roughly that of growth by molecular beam epitaxy. The lattice parameters are rough values for GaN, and an oxygen content near $10^{17}$ cm$^{-3}$ is plausible for unintentional doping. The values of $\Delta$, $E_b$, $E_m$, $\nu$ and the vibrational quanta are round model parameters, not computed properties of the vacancy--oxygen pair. In a device at room temperature, the assumption of orientational equilibrium fails if the reorientation barrier is high enough; for the parameters of this part, that changes the expected share from 5.9 to 35.5 percent. If the pair can change its charge state, each charge state needs its own $\Delta$, and the orientation may then depend on the Fermi level. The numerical output below lists the values used.

\section*{Table of computed values}
\begin{verbatim}
Lattice a (rough GaN): 0.319 nm
Lattice c (rough GaN): 0.519 nm
Internal parameter u (rough GaN): 0.377
Axial neighbours: 1
Basal neighbours: 3
Axial bond length: 0.1957 nm
Basal bond length: 0.1949 nm
Next unlike-neighbour distance: 0.3233 nm
Angle of basal bond to axial bond: 109.1 deg
Energy difference delta: 0.10 eV
Temperature: 1000 K
Boltzmann constant k/e: 8.617333e-05 eV/K
kT: 0.08617 eV
delta/kT: 1.1605
Boltzmann factor: 0.3133
Basal-to-axial ratio: 0.9400
Basal share, formula: 48.45 %
Axial share: 51.55 %
Share of each basal orientation: 16.15 %
Pairs in integer scan: 100000
Basal share, scan of F: 48.454 %
Pairs in full sum: 400
Basal share, full sum over M: 48.455 %
Minimum F per pair: -0.0571 eV
Share if factor 3 is forgotten: 23.9 %
kT ln 3: 0.0947 eV
Temperature of equal shares: 1056 K
Slope df/d(delta): -2.898 1/eV
Share for delta = 0.050 eV: 62.7 %
Share for delta = 0.095 eV: 49.9 %
Share for delta = 0.105 eV: 47.0 %
Share for delta = 0.150 eV: 34.5 %
Axial vibrational quantum: 60 meV
Softening of three basal modes: 5 %
Vibrational weight factor: 1.173
Share with softer basal modes: 52.4 %
Share, two minima per basal pair: 65.3 %
Share, three minima per axial pair: 23.9 %
Axial binding energy (model): 0.80 eV
Free oxygen (model): 1.0e+17 cm^-3
Anion site density: 4.37e+22 cm^-3
Vacancies without partner: 95.38 %
Vacancies with one partner: 4.55 %
Vacancies with more: 0.072 %
With more, at 100 times the oxygen: 70.0 %
Pair share, at 100 times the oxygen: 48.45 %
Reorientation barrier (model): 2.0 eV
Attempt rate (model): 1e+13 1/s
Cooling rate (model): 1 K/s
Relaxation time at 1000 K: 0.62 ms
Estimated freezing temperature: 695 K
Share at estimated freezing temperature: 36.1 %
Share after cooling to 300 K: 35.5 %
Shift on tighter integration: 2.5e-06 percentage points
Equilibrium share at 300 K: 5.9 %
\end{verbatim}
